# Radical-pair yields from total-spin blocks and eigenpairs

## The decision

Before computing the singlet yield of a radical pair with many nuclei, one must choose the matrix to build and decide whether to propagate in time. Twelve nuclei, ten of spin 1/2 and two of spin 1, have $2^{10}\cdot3^2=9216$ nuclear states. With two electrons the dimension is 36864, and one dense real matrix occupies 10.87 GB. If the nuclei form three groups of equivalent spins, with six and four of spin 1/2 and two of spin 1, the same yield follows from diagonalizing matrices of dimension at most 90, without a time grid. The saving depends on symmetry, so its conditions must be checked first.

## Model and conventions

The algebra uses atomic units, $\hbar=1$. Numerical energies are in eV, and a rate $k$ is quoted as the energy $\hbar k$. Let $e(g)$ be the electron, A or B, to which group $g$ couples. The group has $n_g$ nuclei of spin $I_g$ and one isotropic coupling $a_g$:

$$H=\omega(S_{Az}+S_{Bz})+\sum_g a_g\,\mathbf S_{e(g)}\cdot\sum_{i\in g}\mathbf I_i+X(2P_S-1).$$

Here $\omega$ is the electron Zeeman energy, with equal $g$ factors. The nuclear Zeeman term, dipolar coupling and spin relaxation are omitted. For total electron spin $S$,

$$\mathbf S_A\cdot\mathbf S_B=\tfrac12\left[S(S+1)-\tfrac32\right],$$

which is $-3/4$ for the singlet and $1/4$ for the triplet. Hence $P_S=\tfrac14-\mathbf S_A\cdot\mathbf S_B$ has the values 1 and 0. The exchange term places the singlet at $+X$ and the triplet at $-X$.

With $P_T=1-P_S$, reaction is described by the Haberkorn equation

$$\dot\rho=-i[H,\rho]-\tfrac12\{k_SP_S+k_TP_T,\rho\},\qquad k_S,k_T>0.$$

The pair starts in the singlet state with unpolarized nuclei, $\rho(0)=P_S/Z$, where $Z=\prod_g(2I_g+1)^{n_g}$. This has unit trace because $P_S$ selects one electron state for each nuclear state. The yields are

$$\Phi_{S,T}=k_{S,T}\int_0^\infty\mathrm{Tr}[P_{S,T}\,\rho(t)]\,dt.$$

Taking the trace of the equation of motion removes the commutator and gives $-d\,\mathrm{Tr}\rho/dt=k_S\mathrm{Tr}(P_S\rho)+k_T\mathrm{Tr}(P_T\rho)$. Since everything eventually reacts, integration gives $\Phi_S+\Phi_T=1$.

## Total-spin reduction

The Hamiltonian contains the nuclei of a group only through $\mathbf J_g=\sum_{i\in g}\mathbf I_i$. The group's state space is a sum of multiplets of total spin $J$, each occurring $m_g(J)$ times. In a suitable basis $\mathbf J_g$ acts identically on every copy and does not connect copies. $P_S$ and $\rho(0)$ are the identity on the nuclei, so they respect the same structure. Therefore

$$\Phi_S=\frac1Z\sum_{\{J_g\}}\left[\prod_g m_g(J_g)\right]F_{\{J_g\}},$$

where $F$ is the yield integral started from $P_S$, without the factor $1/Z$, for a pair with one effective nucleus of spin $J_g$ per group. The coupling remains $a_g$; it is not multiplied by $n_g$.

To find the multiplicities, let $w(M)$ be the number of product states of a group with projection $M$. A multiplet $J$ contains each allowed projection $|M|\le J$ once, so for $M\ge0$

$$w(M)=\sum_{J\ge M}m(J),\qquad m(J)=w(J)-w(J+1).$$

The counts $w$ come from convolving $n$ lists of $2I+1$ ones. For spin 1/2, a state with $r=n/2-M$ spins down has projection $M$, so $w(M)=\binom nr$. Now put $r=n/2-J$ and use $\binom n{r-1}=\binom nr\,r/(n-r+1)$:

$$m(J)=\binom nr\left[1-\frac r{n-r+1}\right]=\binom nr\frac{n-2r+1}{n-r+1}
=\frac{2J+1}{n/2+J+1}\binom n{n/2-J}.$$

Six spins 1/2 give 1, 5, 9 and 5 copies for $J=3,2,1,0$. Their dimensions add up: $7+5\cdot5+9\cdot3+5=64=2^6$.

Each block splits further. An isotropic term $\mathbf S\cdot\mathbf J$ conserves $S_z+J_z$, and $P_S$ conserves the total electron projection and leaves the nuclei alone. Thus $H$ and $P_S$ both commute with

$$M=S_{Az}+S_{Bz}+\sum_gJ_{gz},$$

and sectors of different $M$ can be treated separately.

## Equal rates

For $k_S=k_T=k$ the reaction term is $-k\rho$, so it contributes a factor $e^{-kt}$ to coherent evolution. In one sector let $H|m\rangle=E_m|m\rangle$ and $P_{mn}=\langle m|P_S|n\rangle$. Then

$$\mathrm{Tr}[P_Se^{-iHt}P_Se^{iHt}]
=\sum_{mn}P_{nm}e^{-iE_mt}P_{mn}e^{iE_nt}
=\sum_{mn}|P_{mn}|^2\cos[(E_m-E_n)t].$$

The sine terms cancel when $m$ and $n$ are exchanged. The time integral is

$$k\int_0^\infty e^{-kt}\cos(\Delta t)\,dt=\mathrm{Re}\,\frac{k}{k+i\Delta}=\frac{k^2}{k^2+\Delta^2},$$

and the sector contribution is

$$F=\sum_{mn}|P_{mn}|^2\frac{k^2}{k^2+(E_m-E_n)^2}.$$

The double sum includes $m=n$ and all degenerate pairs. A rotation of eigenvectors inside a degenerate level leaves the sum of $|P_{mn}|^2$ over that level unchanged, so no special choice of basis is needed.

Two limits help in debugging. As $k\to\infty$, every factor tends to one, $F\to\mathrm{Tr}P_S$, and the total yield tends to one: the pair reacts before its spins move. As $k\to0$, only degenerate pairs survive, which gives the long-time average of the singlet probability.

## Unequal rates

Define the non-Hermitian matrix

$$H_{\rm eff}=H-\tfrac i2(k_SP_S+k_TP_T),\qquad \rho(t)=e^{-iH_{\rm eff}t}\rho(0)e^{iH_{\rm eff}^\dagger t}.$$

Differentiating this $\rho(t)$ reproduces both terms of the Haberkorn equation. If $H_{\rm eff}=R\Lambda R^{-1}$ with eigenvalues $\lambda_m$, set $Q=R^{-1}P_SR^{-\dagger}$ and $Y=R^\dagger P_SR$. Cyclic reordering of the trace gives

$$\mathrm{Tr}[P_Se^{-iH_{\rm eff}t}P_Se^{iH_{\rm eff}^\dagger t}]
=\sum_{mn}Q_{mn}Y_{nm}e^{-i(\lambda_m-\lambda_n^*)t},$$

$$F=k_S\sum_{mn}\frac{Q_{mn}Y_{nm}}{i(\lambda_m-\lambda_n^*)}.$$

The integral converges. For a normalized right eigenvector $r$,

$$\mathrm{Im}\,\lambda=-\tfrac12\langle r|k_SP_S+k_TP_T|r\rangle\le-\tfrac12\min(k_S,k_T),$$

so the real part of each denominator, $-\mathrm{Im}\lambda_m-\mathrm{Im}\lambda_n$, is at least $\min(k_S,k_T)$. For the triplet yield, replace the prefactor by $k_T$ and $P_S$ in $Y$ by $P_T$, but leave $Q$ unchanged because the pair still starts as a singlet. At equal rates $R$ can be taken orthogonal and the denominator becomes $k+i(E_m-E_n)$, which restores the previous formula.

## Pseudocode

```
for each group:
    w = convolution of n lists of (2I+1) ones
    m(J) = w(J) - w(J+1), J >= 0
yield = 0
for each choice of one J per group:
    weight = product of m(J)
    build H and P_S with one spin J per group
    for each total projection M:
        h, p = sector parts of H and P_S
        if k_S = k_T:
            E, V = symmetric eigenpairs of h
            q = transpose(V) p V
            F = sum q[m,n]^2 k^2/(k^2+(E[m]-E[n])^2)
        else:
            L, R = general eigenpairs of h_eff
            F = unequal-rate sum
        yield += weight * F
return yield / Z
```

The division by $Z$ comes once, at the end. Dividing each block by its own nuclear dimension would give the wrong statistical weights.

## Cost

Dense diagonalization takes a number of operations proportional to $d^3$. The full problem has $d=4Z$; a block has $d_J=4\prod_g(2J_g+1)$. Multiplicities cost nothing further, since they enter as weights. The sum of cubes over all blocks factorizes:

$$\sum_{\{J_g\}}d_J^3=64\prod_g\sum_{J_g}(2J_g+1)^3.$$

For an even number $n$ of spins 1/2, the group factor is $1^3+3^3+\dots+(n+1)^3=p^2(2p^2-1)$ with $p=n/2+1$. It grows as $n^4/8$ for large $n$, where the full treatment has $2^{3n}$. A group of one nucleus brings no saving from the $J$ decomposition.

Now compare propagation at equal rates. Stopping at time $T$ lowers the computed yield by at most $e^{-kT}=\varepsilon$, because the singlet probability cannot exceed one. If $W$ is the spectral width of $H$ and the step is $\theta/W$, the number of steps is

$$N=\frac{W}{\theta k}\ln\frac1\varepsilon.$$

A dense step applied to all $Z$ singlet starting states takes $d^2Z=d^3/4$ complex multiplications, or $Nd^3/4$ in total. Long lifetimes therefore make step-by-step propagation expensive, while the eigenpair cost does not depend on $k$. This comparator is dense and advances one step at a time. Repeated squaring of the propagator doubles the time covered with a few dense matrix products, so about $\log_2N$ doublings replace the $N$ steps. Sparse Hamiltonian products or sampled initial states are further alternatives. None of these was timed.

The time grid also has its own error. For one frequency $\Delta$, put $z=(k-i\Delta)\,dt$. The trapezoid sum is

$$\frac{k\,dt}{2}\coth\frac z2=k\,dt\left(\frac1z+\frac z{12}+\dots\right).$$

The real part of the first term is the wanted integral, and that of the second is $(k\,dt)^2/12$, independent of $\Delta$. In the small test pair, 1900 steps with $\varepsilon=10^{-6}$ give $k\,dt=13.816/1900=0.00727$ and an error of $4.4\times10^{-6}$. The omitted tail lowers this by less than $10^{-6}$. The observed excess, $0.41731689-0.41731284=4.1\times10^{-6}$, agrees.

For that pair, of dimension 144, propagation took 0.601 s and full diagonalization 0.0058 s, a ratio of about 100. For eight spin-1/2 nuclei in two groups, the full eigenpair sum took 1.20 s and the reduced one 0.16 s, although the latter time includes building the matrices and the former does not. These are single timings on one machine.

## A twelve-nucleus example

The parameters are round model values. Radical A has six spin-1/2 nuclei with $a=5\times10^{-8}$ eV and two spin-1 nuclei with $a=8\times10^{-8}$ eV. Radical B has four spin-1/2 nuclei with $a=3\times10^{-8}$ eV. Exchange is zero and $\hbar k=10^{-9}$ eV, a lifetime of 0.658 microseconds.

The groups have 4, 3 and 3 possible values of $J$, hence 36 blocks. The largest has $J=3,2,2$ and dimension $4\cdot7\cdot5\cdot5=700$. The sum of cubes is

$$64\,(343+125+27+1)(125+27+1)^2=7.43\times10^8,$$

against $36864^3=5.01\times10^{13}$, a factor of $6.7\times10^4$. Splitting by $M$ gives 360 sectors and a sum of $8.98\times10^6$, so the combined factor is $5.6\times10^6$.

These factors count cubic work, not elapsed time. Eight fields took 9.39 s, about 1.2 s each, which is as long as the single diagonalization of dimension 1024 whose cube is $1.07\times10^9$. The cubic work thus cannot account for the time. Matrix assembly and the overhead of many small calls are the likely cause, though they were not timed separately. Since the field enters linearly, an implementation can build the zero-field matrix once per block and add $\omega(S_{Az}+S_{Bz})$.

At a Zeeman energy of $3\times10^{-8}$ eV the width is $W=4.71\times10^{-7}$ eV. With $\theta=0.2$ and $\varepsilon=10^{-6}$,

$$N=\frac{4.7077\times10^{-7}}{0.2\times10^{-9}}\times13.816\simeq32520.$$

Step-by-step dense propagation would then need about $8100\,d^3$ complex multiplications. With the same time step, this count also holds for each $J$ block, with $d$ replaced by $d_J$. The choice $\theta=0.2$ is finer than this example needs, since its grid error $(k\,dt)^2/12$ is only $1.5\times10^{-8}$. With an exact one-step propagator, $\theta=1.6$ keeps the grid error just below $10^{-6}$ and takes about 4070 steps, or about $1000\,d^3$ multiplications.

The singlet yield is 0.379 at zero field, 0.365 at $10^{-9}$ eV, and 0.311 at $3\times10^{-8}$ eV, or 0.259 mT. This is the lowest point of the eight-field grid, not a located minimum; it lies 18% below the zero-field yield. At $10^{-6}$ eV the yield is 0.499.

The initial fall follows from the eigenpair sum. At zero field, pairs within a degenerate level contribute with factor one. A field much smaller than the hyperfine level spacings splits such levels, and their factors fall to $k^2/(k^2+\Delta^2)$. The total weight $|P_{mn}|^2$ in each level is unchanged to leading order. If $k$ is also small compared with the spacings, terms between different levels matter little and the yield falls. The splittings are of order $\omega$, so the change sets in near $\omega\sim k$.

At high field, $T_\pm$ are separated from $S$ and $T_0$ by $\omega$. For fixed nuclear projections, let $h_A$ and $h_B$ be the sums of $a_gM_g$ on the two electrons. The term $h_AS_{Az}+h_BS_{Bz}$ couples $S$ and $T_0$ by $q=(h_A-h_B)/2$. The two levels split by $2|q|$, and the yield averaged over nuclear states is

$$\Phi_S=\frac12+\frac12\left\langle\frac{k^2}{k^2+4q^2}\right\rangle\ge\frac12.$$

For the present parameters this formula gives 0.5335. The computed 0.499 lies below even the bound, so $10^{-6}$ eV is not yet the high-field limit. Two corrections act. Admixture of $T_\pm$, of order $(a/\omega)^2$, lowers the yield by about 0.007 and is what takes it below 1/2. Energy shifts inside the $S$–$T_0$ manifold remove about 0.028; alone they give 0.5055 and cannot cross the bound. Second-order hyperfine shifts have size $a^2/\omega$, here $(5\times10^{-8})^2/10^{-6}=2.5\times10^{-9}$ eV, which exceeds $\hbar k$. Such shifts matter for nuclear states with $|q|\lesssim k$, where they can change the $S$–$T_0$ frequency by more than $k$. These states occur here, for example when all group projections are zero, so the limit requires $a^2/\omega\ll k$ as well as $a\ll\omega$. The model yield is 0.5175 at $10^{-5}$ eV and 0.533 at $10^{-4}$ eV, about 0.86 T. At such fields equal $g$ factors are no longer a safe assumption for a real pair: $\Delta g/g=5\times10^{-4}$ shifts $2q$ by $5\times10^{-9}$ eV at $10^{-5}$ eV, more than $\hbar k$, and changes the yield there to 0.5015.

With $\hbar k_S=4\times10^{-9}$ and $\hbar k_T=10^{-9}$ eV, at $3\times10^{-8}$ eV, the singlet and triplet yields are 0.626 and 0.374.

## An independent route

For $X=0$ and equal rates, $H=H_A+H_B$. Expand both projectors in $\mathrm{Tr}[P_SP_S(t)]/Z$. The constant part is $4Z/(16Z)=1/4$. Terms with one spin product vanish because each spin component is traceless. The remaining trace factorizes, and its two minus signs cancel:

$$p_S(t)=\frac14+\sum_{\alpha\beta}C^A_{\alpha\beta}(t)C^B_{\alpha\beta}(t),\qquad
C^r_{\alpha\beta}(t)=\frac1{Z_r}\mathrm{Tr}[S_{r\alpha}S_{r\beta}(t)],$$

where $r$ is A or B and $Z_r$ is the number of nuclear states of that radical. Only single-radical matrices need diagonalizing. With all twelve nuclei treated individually, this route reproduces the yield 0.310777 at $3\times10^{-8}$ eV; the test required agreement within $10^{-8}$.

One spin-1/2 nucleus at zero field can be done by hand. Write $S_z=(S_z+I_z)/2+(S_z-I_z)/2$. The first part is conserved; the second connects the total-spin triplet and singlet of electron and nucleus, split by $a$. Each part has squared trace $1/2$, and $Z_A=2$, so $C^A_{zz}=(1+\cos at)/4$. The bare electron has $C^B_{zz}=1/2$. Three equivalent directions give

$$p_S=\frac58+\frac38\cos at,\qquad \Phi_S=\frac58+\frac38\frac{k^2}{k^2+a^2}.$$

For $\hbar k=2\times10^{-8}$ and $a=5\times10^{-8}$ eV this is $0.625+0.375\cdot4/29=0.6767$, as the block method gives.

## Stability and failure modes

**Inequivalent nuclei.** For two couplings $a_1,a_2$ with mean $\bar a$ and $\delta=(a_1-a_2)/2$,

$$a_1\mathbf I_1+a_2\mathbf I_2=\bar a(\mathbf I_1+\mathbf I_2)+\delta(\mathbf I_1-\mathbf I_2).$$

The last term mixes different $J$. With $4\times10^{-8}$ and $6\times10^{-8}$ eV, a Zeeman energy of $3\times10^{-8}$ eV and $\hbar k=10^{-9}$ eV, the true yield is 0.448, while the mean coupling gives 0.524, 17% too high. At equal rates, a neglected term $V$ changes $P_S(t)$ by at most $2\|V\|t$ in norm, and hence the yield by at most $2\|V\|/k$. A spread of couplings that makes $\|V\|$ much smaller than $k$ is therefore harmless; a spread that is small only compared with $\bar a$ carries no such guarantee.

**Polarized nuclei.** The formula above assumes $\rho(0)=P_S/Z$ and must be changed if the nuclei start polarized. Suppose that one nucleus of a group is polarized along the field, so that $\rho(0)$ contains a term in $I_{1z}$. Permuting the nuclei of the group leaves $H$ and $P_S$ unchanged, so each nucleus would give the same yield, and $I_{1z}$ may be replaced by $J_{gz}/n_g$. This operator acts identically on every copy. The weights $m(J)$ therefore remain, but the initial state in each block is no longer $P_S$ alone.

**Exceptional points.** In the high-field $S$–$T_0$ model with $X=0$,

$$H_{\rm eff}=\begin{pmatrix}-ik_S/2&q\\q&-ik_T/2\end{pmatrix},\qquad
\lambda_\pm=-\frac{i(k_S+k_T)}4\pm\sqrt{q^2-\frac{(k_S-k_T)^2}{16}}.$$

For $k_S\ne k_T$ and $|q|=|k_S-k_T|/4$ the eigenvectors coincide and $R^{-1}$ does not exist. The yield itself stays finite. A remedy is to solve for $G=\int_0^\infty\rho\,dt$ directly. Integrating the equation of motion gives

$$-iH_{\rm eff}G+iGH_{\rm eff}^\dagger=-\rho(0),\qquad\Phi_S=k_S\mathrm{Tr}(P_SG).$$

This Lyapunov equation needs no eigenvectors. In the small test pair with unequal rates it gives 0.69362443, equal to the reduced eigenpair result at the printed precision. In the twelve-nucleus case the largest condition number of $R$ was 9.35, so loss of accuracy there is slight. An implementation should monitor this number and switch methods when it is large; checking $\Phi_S+\Phi_T=1$ is a useful second alarm.

The full set of values is in the numerical output.

## Computed results

```
One nucleus: a = 5.0e-08 eV, hbar k = 2.0e-08 eV, yield = 0.676724
Small pair: two spin-1 on A, two spin-1/2 on B, dimension 144
  couplings 8.0e-08 and 3.0e-08 eV, Zeeman 2.0e-08 eV
  exchange 5.0e-09 eV, hbar k 1.0e-08 eV
  yield: reduced 0.41731284, full 0.41731284
  yield by propagation 0.41731689 with 1900 steps
  time: full eigenpairs 0.0058 s, propagation 0.6010 s
  unequal hbar k_S 2.0e-08, hbar k_T 5.0e-09 eV
  singlet yield: reduced 0.69362443, Lyapunov 0.69362443
Inequivalent couplings 4.0e-08, 6.0e-08 eV; Zeeman 3.0e-08 eV, hbar k 1.0e-09 eV
  true yield 0.448241, with mean coupling 0.524335
Eight nuclei (5 on A, 3 on B), full dimension 1024
  yield: full 0.42591456, reduced 0.42591456
  time: full 1.196 s, reduced 0.160 s
Worked example
  A: 6 nuclei of spin 0.5, a = 5.0e-08 eV; copies J=3: 1, J=2: 5, J=1: 9, J=0: 5
  A: 2 nuclei of spin 1, a = 8.0e-08 eV; copies J=2: 1, J=1: 1, J=0: 1
  B: 4 nuclei of spin 0.5, a = 3.0e-08 eV; copies J=2: 1, J=1: 3, J=0: 2
  nuclear states Z = 9216, full dimension = 36864
  full real matrix storage = 10.87 GB
  J blocks: 36, largest 700
  J,M sectors: 360, largest 90
  sum of d^3: full 5.010e+13, J 7.431e+08, J,M 8.975e+06
  saving factor: J 6.742e+04, J,M 5.582e+06
  hbar k = 1.0e-09 eV, lifetime 1/k = 0.6582 microseconds
  Zeeman energy 0.0e+00 eV: singlet yield 0.379427
  Zeeman energy 1.0e-09 eV: singlet yield 0.365180
  Zeeman energy 3.0e-09 eV: singlet yield 0.341233
  Zeeman energy 1.0e-08 eV: singlet yield 0.317646
  Zeeman energy 3.0e-08 eV: singlet yield 0.310777
  Zeeman energy 1.0e-07 eV: singlet yield 0.354564
  Zeeman energy 3.0e-07 eV: singlet yield 0.446148
  Zeeman energy 1.0e-06 eV: singlet yield 0.498660
  time for 8 fields = 9.39 s
  lowest yield on grid 0.310777 at 3.0e-08 eV = 0.25884 mT
  individual nuclei, radicals separated, at 3.0e-08 eV: 0.310777
  spectral width there = 4.7077e-07 eV
  time steps needed (phase 0.2, tail 1e-06) = 32520
  unequal rates at 3.0e-08 eV: hbar k_S = 4.0e-09, hbar k_T = 1.0e-09 eV
  singlet yield 0.626337, triplet yield 0.373663
  largest condition number of eigenvectors = 9.35
```
